# Source offset for zero central thickness curvature on a rotating substrate: a numerical check

```python
"""
Result under test: a small Lambertian source at offset a from the axis of a
rotating parallel substrate at height h gives a film whose central curvature is
    t''(0)/t(0) = 4 (2 a^2 - h^2) / (h^2 + a^2)^2,
which vanishes at a = h/sqrt(2).
Symbols: r = radius on the substrate, psi = rotation angle, t = thickness,
n = exponent of the emission law cos^n(theta), with n = 1 for Lambert's law.
Profiles are film volume per area for unit evaporated volume (1/length^2).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def arrival(x, y, a, h, n=1.0, free_path=np.inf):
    """Static deposit at (x, y, h) from a source at (a, 0, 0), from vectors."""
    x, y = np.broadcast_arrays(np.asarray(x, float), np.asarray(y, float))
    flight = np.stack([x - a, y, np.full(x.shape, float(h))], axis=-1)
    distance = np.linalg.norm(flight, axis=-1)
    direction = flight / distance[..., None]
    cos_emit = direction @ np.array([0.0, 0.0, 1.0])
    cos_arrive = -(direction @ np.array([0.0, 0.0, -1.0]))
    per_solid_angle = (n + 1) / (2 * np.pi) * cos_emit**n
    return per_solid_angle * cos_arrive / distance**2 * np.exp(-distance / free_path)


PSI = 2 * np.pi * np.arange(512) / 512


def rotated(r, a, h, n=1.0, free_path=np.inf):
    """Average of the static deposit over one turn, by quadrature."""
    r = np.atleast_1d(np.asarray(r, float))[:, None]
    return arrival(r * np.cos(PSI), r * np.sin(PSI), a, h, n, free_path).mean(axis=1)


def closed_form(r, a, h):
    """Derived rotation-averaged Lambertian profile."""
    A = h**2 + a**2 + r**2
    B = 2 * a * r
    return h**2 / np.pi * A / (A**2 - B**2)**1.5


def numerical_curvature(a, h, n=1.0):
    """t''(0)/t(0) by extrapolated finite differences of the quadrature."""
    step = 0.02 * h
    t = rotated([0.0, step / 2, step], a, h, n)
    coarse = 2 * (t[2] / t[0] - 1) / step**2
    fine = 2 * (t[1] / t[0] - 1) / (step / 2)**2
    return (4 * fine - coarse) / 3


def spread(t):
    """Peak-to-valley thickness divided by central thickness."""
    return (t.max() - t.min()) / t[0]


def best_offset(R, h):
    """Offset of locally least spread over radius R, sought near zero curvature."""
    radii = np.linspace(0, R, 401)
    found = minimize_scalar(lambda a: spread(closed_form(radii, a, h)),
                            bounds=(0.68 * h, 0.78 * h), method="bounded",
                            options={"xatol": 1e-8 * h})
    return found.x, found.fun


# Closed form against the vector definition, and conservation of material
for a in (0.0, 0.4, 0.9, 1.6):
    radii = np.linspace(0, 2, 21)
    assert np.allclose(rotated(radii, a, 1.0), closed_form(radii, a, 1.0), rtol=1e-10)
    total = quad(lambda r: 2 * np.pi * r * closed_form(r, a, 1.0), 0, np.inf)[0]
    assert abs(total - 1) < 1e-6

# Curvature law, and its link with the Laplacian of the static profile
for a in (0.0, 0.3, 0.6, 0.8, 1.3):
    law = 4 * (2 * a**2 - 1) / (1 + a**2)**2
    measured = numerical_curvature(a, 1.0)
    assert abs(measured - law) < 1e-5
    e = 1e-3
    # the substrate centre is at the origin, the source at (a, 0)
    neighbours = sum(float(arrival(x, y, a, 1.0))
                     for x, y in ((e, 0), (-e, 0), (0, e), (0, -e)))
    centre = float(arrival(0, 0, a, 1.0))
    laplacian = (neighbours - 4 * centre) / e**2
    assert abs(laplacian / (2 * centre) - measured) < 1e-4

# Offset of zero curvature for several emission exponents
roots = {}
for n in (1.0, 1.5, 2.0, 3.0):
    roots[n] = brentq(lambda a: numerical_curvature(a, 1.0, n), 0.2, 1.2)
    assert abs(roots[n] - np.sqrt(2 / (n + 3))) < 1e-5
assert abs(roots[1.0] - 1 / np.sqrt(2)) < 1e-5

# Symbolic expansion of the integrand, averaged term by term (h = 1)
r_s, a_s, c_s, psi_s = sp.symbols("r a c psi", positive=True)
integrand = ((1 + a_s**2) / (1 + a_s**2 + r_s**2 - 2 * a_s * r_s * c_s))**2


def averaged_coefficient(order):
    coefficient = sp.diff(integrand, r_s, order).subs(r_s, 0) / sp.factorial(order)
    polynomial = sp.Poly(sp.together(coefficient), c_s)
    result = 0
    for (power,), factor in polynomial.terms():
        mean = sp.integrate(sp.cos(psi_s)**power, (psi_s, 0, 2 * sp.pi)) / (2 * sp.pi)
        result += factor * mean
    return sp.simplify(result)


second = averaged_coefficient(2)
fourth = sp.simplify(averaged_coefficient(4).subs(a_s, 1 / sp.sqrt(2)))
assert sp.simplify(second - 2 * (2 * a_s**2 - 1) / (1 + a_s**2)**2) == 0
assert sp.simplify(fourth + sp.Rational(20, 27)) == 0

# The film thins monotonically outward at the zero-curvature offset
assert np.all(np.diff(rotated(np.linspace(0.05, 5, 300), 1 / np.sqrt(2), 1.0)) < 0)

# Finite-substrate rule in its small-radius limit
R_small = 0.05
a_small, spread_small = best_offset(R_small, 1.0)
shift_ratio = (a_small**2 - 0.5) / (5 * R_small**2 / 12)
spread_ratio = spread_small / spread(
    closed_form(np.linspace(0, R_small, 401), 1 / np.sqrt(2), 1.0))
assert abs(shift_ratio - 1) < 0.02       # next order is of relative size (R/h)^2
assert abs(spread_ratio - 0.25) < 0.005  # same reason

# Worked example: aluminium on a rotating wafer (lengths in mm)
h, R = 400.0, 100.0
mass_g, density_g_cm3 = 1.5, 2.7
time_s, rpm = 1000.0, 20.0
source_radius = 10.0
melt_K, gas_K, gas_torr = 1600.0, 300.0, 1e-6
collision_nm, atomic_mass_u = 0.4, 26.98
a0 = h / np.sqrt(2)
volume_mm3 = mass_g / density_g_cm3 * 1e3
to_nm = volume_mm3 * 1e6
radii = np.linspace(0, R, 401)
film = rotated(radii, a0, h)
t_centre, t_half, t_edge = film[[0, 200, 400]] * to_nm
spread0 = spread(film)
quartic_drop = float(-fourth) * (R / h)**4
on_axis = rotated(radii, 0.0, h)
centre_ratio = film[0] / on_axis[0]
assert abs(centre_ratio - 4 / 9) < 1e-10
collected = quad(lambda r: 2 * np.pi * r * closed_form(r, a0, h), 0, R)[0]
a_best, spread_best = best_offset(R, h)
a_rule = np.sqrt(h**2 / 2 + 5 * R**2 / 12)
best_film = rotated(radii, a_best, h)
assert abs(best_film[-1] / best_film[0] - 1) < 1e-5
assert spread_best < spread0

# Static wafer, and the worst incomplete last turn at the wafer edge
edge_static = arrival(R * np.cos(PSI), R * np.sin(PSI), a0, h)
static_ratio = edge_static.max() / edge_static.min()
turns = rpm * time_s / 60
excess = np.concatenate([[0], np.cumsum(edge_static / edge_static.mean() - 1)]) / len(PSI)
partial_turn = (excess.max() - excess.min()) / turns

# More forward-peaked plume
film_n2 = rotated(radii, a0, h, n=2.0)
a_n2 = roots[2.0] * h
spread_n2_reset = spread(rotated(radii, a_n2, h, n=2.0))

# Uniform disc source, sampled in rings of equal area
rings = source_radius * np.sqrt((np.arange(20) + 0.5) / 20)
angles = 2 * np.pi * np.arange(48) / 48
offsets = np.sqrt(a0**2 + rings[:, None]**2 + 2 * a0 * rings[:, None] * np.cos(angles))
film_disc = closed_form(radii[:, None], offsets.ravel()[None, :], h).mean(axis=1)

# Melt level falls in a cylindrical crucible (drop taken at the film density);
# only h is changed, and shadowing by the exposed wall is ignored
source_area = np.pi * source_radius**2
melt_drop = volume_mm3 / source_area
film_low = rotated(radii, a0, h + melt_drop)

# Residual gas: molecules taken as at rest, every scattered atom counted as lost
cross_section = np.pi * (collision_nm * 1e-9)**2
gas_path_m = const.k * gas_K / (cross_section * gas_torr * const.torr)
film_gas = rotated(radii, a0, h, free_path=gas_path_m * 1e3)
gas_loss = 1 - film_gas[0] / film[0]

# Vapour just above the melt: density from an outgoing half-Maxwellian,
# free path estimated with the formula for an equilibrium gas
atom_kg = atomic_mass_u * const.atomic_mass
flux = mass_g * 1e-3 / atom_kg / (source_area * 1e-6) / time_s
mean_speed = np.sqrt(8 * const.k * melt_K / (np.pi * atom_kg))
vapour_density = 2 * flux / mean_speed
vapour_path_mm = 1e3 / (np.sqrt(2) * cross_section * vapour_density)
knudsen = vapour_path_mm / (2 * source_radius)
vapour_torr = flux * np.sqrt(2 * np.pi * atom_kg * const.k * melt_K) / const.torr

print("GENERAL RESULTS")
print(f"numerical zero-curvature offset a/h, n=1: {roots[1.0]:.6f}")
print(f"numerical zero-curvature offset a/h, n=2: {roots[2.0]:.6f}")
print(f"coefficient of (r/h)^4 at a=h/sqrt(2): {fourth} = {float(fourth):.5f}")
print(f"small-wafer test, R/h: {R_small:.2f}")
print(f"  offset-shift ratio, minimised/rule: {shift_ratio:.4f}")
print(f"  spread ratio, best/zero-curvature: {spread_ratio:.4f}")
print("EXAMPLE INPUTS (material data rough)")
print(f"height h: {h:.0f} mm; wafer radius R: {R:.0f} mm")
print(f"evaporated mass: {mass_g:.1f} g; film density: {density_g_cm3:.1f} g/cm3")
print(f"deposition time: {time_s:.0f} s; rotation: {rpm:.0f} rpm")
print(f"source radius: {source_radius:.0f} mm; melt temperature: {melt_K:.0f} K")
print(f"residual gas: {gas_torr:.0e} Torr at {gas_K:.0f} K")
print(f"collision diameter: {collision_nm:.1f} nm; atomic mass: {atomic_mass_u:.2f} u")
print("EXAMPLE RESULTS")
print(f"zero-curvature offset: {a0:.1f} mm")
print(f"evaporated volume as solid: {volume_mm3:.1f} mm3")
print(f"thickness at r=0: {t_centre:.2f} nm")
print(f"thickness at r={radii[200]:.0f} mm: {t_half:.2f} nm")
print(f"thickness at r={R:.0f} mm: {t_edge:.2f} nm")
print(f"mean central growth rate: {t_centre / time_s:.3f} nm/s")
print(f"spread at zero-curvature offset: {100 * spread0:.4f} %")
print(f"spread from quartic term alone: {100 * quartic_drop:.4f} %")
print(f"spread with centred source: {100 * spread(on_axis):.2f} %")
print(f"central thickness relative to centred source: {centre_ratio:.4f}")
print(f"fraction of vapour collected by wafer: {100 * collected:.2f} %")
print(f"static wafer, edge max/min thickness ratio: {static_ratio:.3f}")
print(f"locally best finite-wafer offset: {a_best:.2f} mm")
print(f"best offset from small-wafer rule: {a_rule:.2f} mm")
print(f"spread at best offset: {100 * spread_best:.4f} %")
print("NEGLECTED EFFECTS (offset kept unless stated)")
print(f"n=2 plume, spread: {100 * spread(film_n2):.3f} %")
print(f"n=2 plume, edge minus centre: {100 * (film_n2[-1] / film_n2[0] - 1):+.3f} %")
print(f"n=2 plume, reset offset: {a_n2:.1f} mm")
print(f"n=2 plume, spread at reset offset: {100 * spread_n2_reset:.3f} %")
print(f"finite disc source, spread: {100 * spread(film_disc):.4f} %")
print(f"melt-level drop: {melt_drop:.2f} mm")
print(f"spread at final melt level, wall shadowing ignored: {100 * spread(film_low):.4f} %")
print(f"residual-gas free path: {gas_path_m:.1f} m")
print(f"central loss to residual gas: {100 * gas_loss:.3f} %")
print(f"spread with residual-gas loss: {100 * spread(film_gas):.4f} %")
print(f"number of turns: {turns:.1f}")
print(f"incomplete turn, largest deviation from edge mean (not peak-to-valley): {100 * partial_turn:.4f} %")
print(f"equilibrium vapour pressure implied by rate: {vapour_torr:.3f} Torr")
print(f"vapour free path at melt: {vapour_path_mm:.2f} mm")
print(f"Knudsen number (path/source diameter): {knudsen:.3f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
GENERAL RESULTS
numerical zero-curvature offset a/h, n=1: 0.707107
numerical zero-curvature offset a/h, n=2: 0.632456
coefficient of (r/h)^4 at a=h/sqrt(2): -20/27 = -0.74074
small-wafer test, R/h: 0.05
  offset-shift ratio, minimised/rule: 0.9999
  spread ratio, best/zero-curvature: 0.2498
EXAMPLE INPUTS (material data rough)
height h: 400 mm; wafer radius R: 100 mm
evaporated mass: 1.5 g; film density: 2.7 g/cm3
deposition time: 1000 s; rotation: 20 rpm
source radius: 10 mm; melt temperature: 1600 K
residual gas: 1e-06 Torr at 300 K
collision diameter: 0.4 nm; atomic mass: 26.98 u
EXAMPLE RESULTS
zero-curvature offset: 282.8 mm
evaporated volume as solid: 555.6 mm3
thickness at r=0: 491.22 nm
thickness at r=50 mm: 491.13 nm
thickness at r=100 mm: 489.84 nm
mean central growth rate: 0.491 nm/s
spread at zero-curvature offset: 0.2804 %
spread from quartic term alone: 0.2894 %
spread with centred source: 11.42 %
central thickness relative to centred source: 0.4444
fraction of vapour collected by wafer: 2.78 %
static wafer, edge max/min thickness ratio: 2.512
locally best finite-wafer offset: 290.10 mm
best offset from small-wafer rule: 290.11 mm
spread at best offset: 0.0688 %
NEGLECTED EFFECTS (offset kept unless stated)
n=2 plume, spread: 1.272 %
n=2 plume, edge minus centre: +1.272 %
n=2 plume, reset offset: 253.0 mm
n=2 plume, spread at reset offset: 0.467 %
finite disc source, spread: 0.2858 %
melt-level drop: 1.77 mm
spread at final melt level, wall shadowing ignored: 0.3243 %
residual-gas free path: 61.8 m
central loss to residual gas: 0.790 %
spread with residual-gas loss: 0.2733 %
number of turns: 333.3
incomplete turn, largest deviation from edge mean (not peak-to-valley): 0.0435 %
equilibrium vapour pressure implied by rate: 0.063 Torr
vapour free path at melt: 7.40 mm
Knudsen number (path/source diameter): 0.370
ALL CHECKS PASSED
```
